# Exponential convergence of uniform k-grids for a nondegenerate parabolic band: a numerical check

```python
# Result under test: for a parabolic band with Boltzmann occupation exp(-a k^2),
# a = hbar^2/(2 m kT), a uniform k-grid dual to a supercell lattice {R} gives
#   n_grid/n = 1 + sum_{R != 0} cos(s.R) exp(-pi R^2/lam^2),  lam^2 = 4 pi a,
# so the error falls as exp(-x), x = pi L^2/lam^2 = 2 pi^2 m kT/(hbar Delta)^2,
# with L the shortest supercell vector, Delta = 2 pi/L, and s the grid shift.
# Constant-tau conductivity, Fermi statistics and nonsmooth tau are also tested.
# Lengths are in nm, wave numbers in 1/nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw, gammainccinv

H = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/(2 m_e), eV nm^2
KB = const.k / const.e                                # eV/K
FCC = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)  # unit shortest vector
CUBIC = np.eye(3)
CUT = 45.0                                            # keep a k^2 below this value


def integer_triples(nmax):
    n = np.arange(-nmax, nmax + 1)
    return np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T


def grid(L, cell, a, shift=(0, 0, 0)):
    """Grid points inside the thermal sphere, and the volume per point."""
    steps = 2 * np.pi * np.linalg.inv(cell * L).T
    kmax = np.sqrt(CUT / a)
    n = integer_triples(int(kmax * L / (2 * np.pi)) + 2)
    k = (n + np.array(shift)) @ steps
    return k[np.sum(k**2, axis=1) <= kmax**2], abs(np.linalg.det(steps))


def radial(f, a, breaks=()):
    edges = [0.0, *breaks, np.sqrt(CUT / a)]
    return sum(quad(f, lo, hi, epsabs=0, epsrel=1e-10, limit=300)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def direct_ratios(L, cell, a, shift=(0, 0, 0)):
    """Density, sigma_xx, sigma_xy from grid sums over quadrature integrals."""
    k, w = grid(L, cell, a, shift)
    g = np.exp(-a * np.sum(k**2, axis=1))
    n_int = 4 * np.pi * radial(lambda p: p**2 * np.exp(-a * p * p), a)
    s_int = 4 * np.pi / 3 * radial(lambda p: p**4 * np.exp(-a * p * p), a)
    return np.array([w * g.sum() / n_int, w * (k[:, 0]**2 * g).sum() / s_int,
                     w * (k[:, 0] * k[:, 1] * g).sum() / s_int])


def dual_ratios(L, cell, a, shift=(0, 0, 0)):
    """The same three ratios from the derived sums over supercell vectors."""
    n = integer_triples(6)
    R = n @ (cell * L)
    lam2 = 4 * np.pi * a
    g = np.cos(2 * np.pi * n @ np.array(shift))
    g = g * np.exp(-np.pi * np.sum(R**2, axis=1) / lam2)
    return np.array([g.sum(), (g * (1 - 2 * np.pi * R[:, 0]**2 / lam2)).sum(),
                     (-g * 2 * np.pi * R[:, 0] * R[:, 1] / lam2).sum()])


def mobility_error(L, cell, a, W, F, breaks=()):
    """Relative grid error of sum(kx^2 W)/sum(F), W and F functions of |k|."""
    k, _ = grid(L, cell, a)
    q = np.maximum(np.linalg.norm(k, axis=1), 1e-9)
    on_grid = np.sum(k[:, 0]**2 * W(q)) / np.sum(F(q))
    exact = radial(lambda p: p**4 * W(p), a, breaks) / 3
    exact /= radial(lambda p: p**2 * F(p), a)
    return on_grid / exact - 1


# ---- example parameters (rough typical values for GaAs) ----
mass, a0, T, n_cm, eps = 0.067, 0.565, 300.0, 1e14, 1e-3
alpha, E_LO, gap_L, mass_L = 0.6, 0.036, 0.29, 0.56
kT = KB * T
a = H / (mass * kT)
lam = np.sqrt(4 * np.pi * a)
Nc = 2 / lam**3


def boltz(q):
    return np.exp(-a * q * q)


# ---- Poisson formula against direct sums ----
worst = 0.0
for cell in (CUBIC, FCC):
    for shift in ((0, 0, 0), (0.5, 0.5, 0.5), (0.13, 0.31, 0.22)):
        for r in (0.8, 1.3, 1.9):
            d = direct_ratios(r * lam, cell, a, shift)
            worst = max(worst, np.max(np.abs(d - dual_ratios(r * lam, cell, a, shift))))
assert worst < 1e-9
n_unit = 2 / (2 * np.pi)**3 * 4 * np.pi * radial(lambda p: p * p * boltz(p), a)
assert abs(n_unit / Nc - 1) < 1e-8

# ---- exponential rate in 1/Delta^2, and two-sided bound ----
Ls = lam * np.linspace(1.4, 2.2, 6)
errs = np.array([direct_ratios(L, FCC, a)[0] - 1 for L in Ls])
slope = np.polyfit((Ls / (2 * np.pi))**2, np.log(errs), 1)[0]
slope_theory = -np.pi**2 * mass * kT / H
assert abs(slope / slope_theory - 1) < 0.01
x0 = 6.0
C = np.exp(x0) * (dual_ratios(lam * np.sqrt(x0 / np.pi), FCC, a)[0] - 1)
scaled = errs * np.exp(np.pi * Ls**2 / lam**2)
assert np.all(scaled > 12 * (1 - 1e-6)) and np.all(scaled < C * (1 + 1e-6))


# ---- required spacing ----
def x_mobility(M):
    return -lambertw(-3 * eps / (2 * M), -1).real


def spacing(x, temp):
    return np.pi * np.sqrt(mass * KB * temp / (H * x))


x_mu, x_n, x_cub = x_mobility(12), np.log(12 / eps), x_mobility(6)
D_mu, D_n, D_cub = (spacing(x, T) for x in (x_mu, x_n, x_cub))
assert abs(mobility_error(2*np.pi/D_mu, FCC, a, boltz, boltz) / -eps - 1) < 0.01
assert abs(mobility_error(2*np.pi/D_cub, CUBIC, a, boltz, boltz) / -eps - 1) < 0.01
assert abs((direct_ratios(2*np.pi/D_n, FCC, a)[0] - 1) / eps - 1) < 0.01
per_cell = a0 / np.sqrt(2)
N = int(np.ceil(2 * np.pi / D_mu / per_cell))
L = N * per_cell
x = np.pi * L**2 / lam**2
err_N = mobility_error(L, FCC, a, boltz, boltz)
err_less = mobility_error(L - per_cell, FCC, a, boltz, boltz)
assert abs(err_N) <= eps < abs(err_less)
dens_err = direct_ratios(L, FCC, a)[0] - 1

# ---- half-shifted grid, fcc supercell lattice ----
half = direct_ratios(L, FCC, a, (0.5, 0.5, 0.5))
assert abs(half[2] / (4 * x * np.exp(-x)) - 1) < 0.01
assert abs(half[0] - 1) < 0.01 * dens_err
assert abs(half[1] - 1) < 0.01 * abs(err_N)


# ---- Fermi statistics ----
def fermi(z):
    return lambda q: z / (np.exp(a * q * q) + z)


def fermi_integral(z):
    return 4 * np.pi * radial(lambda p: p * p * fermi(z)(p), a)


def fugacity(n):
    target = n * 1e-21 * (2 * np.pi)**3 / 2
    return np.exp(brentq(lambda u: fermi_integral(np.exp(u)) / target - 1, -16, 1))


def fermi_density_error(z):
    k, w = grid(L, FCC, a)
    return w * fermi(z)(np.linalg.norm(k, axis=1)).sum() / fermi_integral(z) - 1


def pole_density_error(z):
    R = np.linalg.norm(integer_triples(6) @ (FCC * L), axis=1)
    R = R[R > 1e-9][:, None]
    kp = np.sqrt((np.log(z) + 1j * np.pi * (2 * np.arange(80) + 1)) / a)
    terms = np.exp(-kp.imag * R) * np.cos(kp.real * R)
    return np.sum(-4 * np.pi**2 / (a * R) * terms) / fermi_integral(z)


z = fugacity(n_cm)
for trial in (z, 0.05, 0.5):
    assert abs(fermi_density_error(trial) - pole_density_error(trial)) < 1e-8
change = fermi_density_error(z) / dens_err - 1
change_theory = -z * 2**-1.5 * np.exp(x / 2)
assert abs(change / change_theory - 1) < 0.02
n_cross = Nc * 1e21 * 2**1.5 * np.exp(-x / 2)


def fermi_mobility_error(n):
    f = fermi(fugacity(n))
    return mobility_error(L, FCC, a, lambda q: f(q) * (1 - f(q)), f)


# ---- nonparabolic band E(1 + alpha E) = hbar^2 k^2/(2m) ----
def energy_np(q):
    return (np.sqrt(1 + 4 * alpha * H * q * q / mass) - 1) / (2 * alpha)


def occ_np(q):
    return np.exp(-energy_np(q) / kT)


def weight_np(q):
    return occ_np(q) / (1 + 2 * alpha * energy_np(q))**2


err_np = mobility_error(L, FCC, a, weight_np, occ_np)
mob_np = 2 * a / 3 * radial(lambda p: p**4 * weight_np(p), a)
mob_np /= radial(lambda p: p**2 * occ_np(p), a)


# ---- nonsmooth relaxation times ----
# The polar lifetime is approximated by the inverse out-scattering rate.
# Its grid error does not fall steadily with N: it changes steeply, and can change
# sign, as shells of grid points cross the emission threshold. For example, it is
# +26% at N = 90, -11% at N = 120, -1.7% at N = 308 and +2.8% at N = 340.
def acoustic(q):
    return boltz(q) / q


phonons = 1 / np.expm1(E_LO / kT)


def polar_rate(u):
    """Out-scattering rate in arbitrary units, u = E/E_LO."""
    emission = np.arcsinh(np.sqrt(np.maximum(u - 1, 0)))
    return (phonons * np.arcsinh(np.sqrt(u)) + (phonons + 1) * emission) / np.sqrt(u)


def angular_rate(u):
    total = 0.0
    for final, factor in ((u + 1, phonons), (u - 1, phonons + 1)):
        if final > 0:
            p, pf = np.sqrt(u), np.sqrt(final)
            total += factor * quad(lambda c: pf / (p*p + pf*pf - 2*p*pf*c), -1, 1)[0] / 2
    return total


for u in (0.4, 1.7, 3.0):
    assert abs(polar_rate(u) / angular_rate(u) - 1) < 1e-7


def polar(q):
    return boltz(q) / polar_rate(H * q * q / (mass * E_LO))


k_LO = np.sqrt(mass * E_LO / H)
err_ac = [mobility_error(j * L, FCC, a, acoustic, boltz) for j in (1, 2, 4)]
err_po = [mobility_error(j * L, FCC, a, polar, boltz, (k_LO,)) for j in (1, 2, 4)]
r = np.linalg.norm(integer_triples(25) @ FCC, axis=1)
r = r[(r > 1e-9) & (r < 20)]
sum4 = np.sum(r**-4.0) + 4 * np.pi * np.sqrt(2) / 20     # far tail as an integral
ac_theory = -(lam / (4 * L))**4 * sum4 / (4 * np.pi**2)
# the next term of the expansion is about one percent on this grid
assert abs(err_ac[2] / ac_theory - 1) < 0.02
assert abs(err_ac[0]) > 10 * abs(err_N)

# ---- energy window, satellite valleys, low temperature ----
share = eps / 10
u_win = gammainccinv(2.5, share)
k_win = np.sqrt(u_win / a)
inside = quad(lambda p: p**4 * boltz(p), 0, k_win, epsabs=0, epsrel=1e-11)[0]
assert abs((1 - inside / radial(lambda p: p**4 * boltz(p), a)) / share - 1) < 1e-3
k, _ = grid(L, FCC, a)
q = np.linalg.norm(k, axis=1)
sig = k[:, 0]**2 * boltz(q)
lost = sig[q > k_win].sum() / sig.sum()
L_share = (mass_L / mass)**1.5 * np.exp(-gap_L / kT)
k_edge = np.sqrt(3) * np.pi / a0
T_low = 77.0
a_low = H / (mass * KB * T_low)
D_low = spacing(x_mu, T_low)
N_low = int(np.ceil(2 * np.pi / D_low / per_cell))


def boltz_low(p):
    return np.exp(-a_low * p * p)


err_low = mobility_error(L, FCC, a_low, boltz_low, boltz_low)
err_low_N = mobility_error(N_low * per_cell, FCC, a_low, boltz_low, boltz_low)
assert abs(err_low_N) <= eps

print(f"mass {mass} m_e, lattice constant {a0} nm, T {T:.0f} K")
print(f"tolerance {eps:.0e}, doping {n_cm:.0e} cm^-3")
print(f"kT = {kT:.5f} eV, a = {a:.3f} nm^2")
print(f"thermal wavelength = {lam:.3f} nm")
print(f"band density of states Nc = {Nc*1e21:.3e} cm^-3")
print(f"largest direct-minus-Poisson difference = {worst:.1e}")
print(f"slope of ln(error) vs 1/Delta^2: {slope:.4f} nm^-2")
print(f"  predicted slope: {slope_theory:.4f} nm^-2")
print(f"fcc bound constant C (x0 = {x0:.0f}) = {C:.4f}")
print(f"fcc mobility: x = {x_mu:.3f}, Delta = {D_mu:.4f} nm^-1")
print(f"  same Delta = {D_mu*const.value('Bohr radius')*1e9:.5f} bohr^-1")
print(f"fcc density: x = {x_n:.3f}, Delta = {D_n:.4f} nm^-1")
print(f"simple cubic mobility: x = {x_cub:.3f}, Delta = {D_cub:.4f} nm^-1")
print(f"required supercell length = {2*np.pi/D_mu:.2f} nm")
print(f"fcc supercell N = {N}, total k-points = {N**3}")
print(f"actual L = {L:.3f} nm, x = {x:.3f}")
print(f"mobility error at N: {err_N:.3e}, at N-1: {err_less:.3e}")
print(f"density error at N: {dens_err:.3e}")
print(f"half shift: density error {half[0]-1:.2e}, xx error {half[1]-1:.2e}")
print(f"half shift: false sigma_xy/sigma_xx = {half[2]:.3e}")
print(f"fugacity at example doping = {z:.3e}")
print(f"Fermi change of density error: {change:.4f} (relative)")
print(f"  predicted change: {change_theory:.4f}")
print(f"doping where the predicted change reaches -1: {n_cross:.2e} cm^-3")
for n_try in (1e14, 1e16, 1e17):
    print(f"Fermi mobility error at {n_try:.0e} cm^-3: {fermi_mobility_error(n_try):.3e}")
print(f"nonparabolicity {alpha} eV^-1: grid error {err_np:.3e}")
print(f"  nonparabolic/parabolic mobility = {mob_np:.4f}")
print(f"LO phonon {E_LO} eV, occupation {phonons:.4f}")
for j, ea, ep in zip((1, 2, 4), err_ac, err_po):
    print(f"N = {j*N}: acoustic error {ea:.3e}, polar error {ep:.3e}")
print(f"acoustic asymptote at N = {4*N}: {ac_theory:.3e}")
print(f"fcc sum of (L/R)^4 = {sum4:.3f}")
print(f"energy window for lost share {share:.0e}: {u_win*kT:.4f} eV")
print(f"  points inside window: {np.sum(q <= k_win)}")
print(f"  share lost on the grid: {lost:.2e}")
print(f"L valleys: offset {gap_L} eV, combined mass {mass_L} m_e")
print(f"  L/Gamma population ratio = {L_share:.2e}")
print(f"parabolic energy at nearest zone face = {H*k_edge**2/mass:.1f} eV")
print(f"at {T_low:.0f} K: Delta = {D_low:.4f} nm^-1, N = {N_low}")
print(f"  error there with N = {N}: {err_low:.3e}")
print(f"  error there with N = {N_low}: {err_low_N:.3e}")
print("verified")
```

Output:

```
mass 0.067 m_e, lattice constant 0.565 nm, T 300 K
tolerance 1e-03, doping 1e+14 cm^-3
kT = 0.02585 eV, a = 21.997 nm^2
thermal wavelength = 16.626 nm
band density of states Nc = 4.352e+17 cm^-3
largest direct-minus-Poisson difference = 1.1e-15
slope of ln(error) vs 1/Delta^2: -0.4487 nm^-2
  predicted slope: -0.4487 nm^-2
fcc bound constant C (x0 = 6) = 12.0150
fcc mobility: x = 11.423, Delta = 0.1982 nm^-1
  same Delta = 0.01049 bohr^-1
fcc density: x = 9.393, Delta = 0.2186 nm^-1
simple cubic mobility: x = 10.661, Delta = 0.2052 nm^-1
required supercell length = 31.70 nm
fcc supercell N = 80, total k-points = 512000
actual L = 31.961 nm, x = 11.610
mobility error at N: -8.428e-04, at N-1: -1.097e-03
density error at N: 1.089e-04
half shift: density error -4.94e-10, xx error 7.15e-09
half shift: false sigma_xy/sigma_xx = 4.214e-04
fugacity at example doping = 2.298e-04
Fermi change of density error: -0.0269 (relative)
  predicted change: -0.0270
doping where the predicted change reaches -1: 3.71e+15 cm^-3
Fermi mobility error at 1e+14 cm^-3: -8.315e-04
Fermi mobility error at 1e+16 cm^-3: 2.423e-04
Fermi mobility error at 1e+17 cm^-3: 6.176e-03
nonparabolicity 0.6 eV^-1: grid error -2.015e-03
  nonparabolic/parabolic mobility = 0.9284
LO phonon 0.036 eV, occupation 0.3306
N = 80: acoustic error -5.771e-02, polar error 1.758e-01
N = 160: acoustic error -3.054e-03, polar error 5.132e-02
N = 320: acoustic error -1.853e-04, polar error 5.943e-03
acoustic asymptote at N = 320: -1.836e-04
fcc sum of (L/R)^4 = 25.339
energy window for lost share 1e-04: 0.3328 eV
  points inside window: 169
  share lost on the grid: 7.69e-05
L valleys: offset 0.29 eV, combined mass 0.56 m_e
  L/Gamma population ratio = 3.25e-04
parabolic energy at nearest zone face = 52.7 eV
at 77 K: Delta = 0.1004 nm^-1, N = 157
  error there with N = 80: -7.934e-01
  error there with N = 157: -9.518e-04
verified
```
